# The Hartmann–Tran profile in closed form

## Model and conventions

**Line.** One isolated line of angular frequency $\omega_0$ absorbs a weak beam that runs along $z$. The Doppler shift is $kv_z$ with $k=\omega_0/c$. The antiresonant term is dropped, and the detuning ranges over the whole real axis.

**Velocities.** Absorbers of mass $m$ at temperature $T$ have the Maxwell distribution

$$f(\mathbf v)=\frac{e^{-v^2/v_0^2}}{\pi^{3/2}v_0^3},\qquad v_0=\sqrt{\frac{2k_BT}{m}} .$$

Brackets $\langle\cdots\rangle$ denote the average over $f$. Put $\mathbf u=\mathbf v/v_0$ and $K=kv_0=\omega_0v_0/c$. Then $\langle u_z^2\rangle=\tfrac12$, $\langle u^2\rangle=\tfrac32$ and $\langle(u^2-\tfrac32)^2\rangle=\tfrac32$.

**Dephasing.** Collisions are instantaneous and are described by rates. The complex dephasing rate is quadratic in the speed:

$$C(v)=C_0+C_2\left(u^2-\tfrac32\right),\qquad C_0=\Gamma_0+i\Delta_0,\qquad C_2=\Gamma_2+i\Delta_2 .$$

Thus $\langle C\rangle=C_0$. The real part is a half width, and a positive imaginary part shifts the line to higher frequency.

**Velocity changes.** These occur at the rate $\nu_{vc}$ and are hard: the new velocity is drawn from $f$, whatever the old one was. A fraction $\eta$ of the dephasing is assigned to the same collisions. The model expresses this by moving coherence between velocities at the rate

$$\tilde\nu(v)=\nu_{vc}-\eta\,C(v).$$

**Kinetic equation.** The normalised dipole coherence $\rho(\mathbf v,t)$ starts from $\rho(\mathbf v,0)=f(\mathbf v)$ and obeys

$$\partial_t\rho=-\left[i(\omega_0+kv_z)+C+\tilde\nu\right]\rho+f\,Q(t),\qquad Q(t)=\int\tilde\nu\,\rho\,d^3v . \tag{1}$$

The profile is

$$I(\omega)=\frac1\pi\operatorname{Re}F,\qquad F=\int_0^\infty e^{i\omega t}\,\Phi(t)\,dt,\qquad \Phi(t)=\int\rho\,d^3v .$$

**Parameter range.** $0\le\eta<1$, $\nu_{vc}\ge0$, $\Gamma_2>0$ and $\Gamma_0>\tfrac32\Gamma_2$. Hence $\operatorname{Re}C(v)>0$ at every speed.

**Functions.** Square roots are principal values. The Faddeeva function is $w(\zeta)=e^{-\zeta^2}\operatorname{erfc}(-i\zeta)$, so that

$$w(iZ)=e^{Z^2}\operatorname{erfc}Z=\frac{2}{\sqrt\pi}\,e^{Z^2}\int_Z^\infty e^{-\xi^2}d\xi . \tag{2}$$

The path in (2) goes to infinity within $|\arg\xi|<\pi/4$.

## Problem 1. Reduction to two averages

Define

$$C_0'=(1-\eta)\left(C_0-\tfrac32C_2\right)+\nu_{vc},\qquad C_2'=(1-\eta)C_2,\qquad b=\nu_{vc}-\eta\left(C_0-\tfrac32C_2\right),$$

$$a=i(\omega_0-\omega)+C_0',\qquad D=a+iKu_z+C_2'u^2,\qquad A=\left\langle\frac1D\right\rangle,\qquad B=\left\langle\frac{v^2}{D}\right\rangle .$$

Take as a further premise

$$q=\frac{|b|+\tfrac32\eta|C_2|}{\operatorname{Re}C_0'}<1 . \tag{3}$$

Express $F$ through $A$ and $B$. Show that the transform exists, and find the area of $I$.

**Solution.** The definitions give $C+\tilde\nu=C_0'+C_2'u^2$ and $\tilde\nu=b-\eta C_2u^2$. In the parameter range, $\operatorname{Re}C_2'>0$ and $\operatorname{Re}D\ge\operatorname{Re}C_0'>0$.

Multiply (1) by $e^{i\omega t}$ and integrate over $t\ge0$; a hat marks the transform. The left side becomes $-f-i\omega\hat\rho$, so

$$\hat\rho=\frac{f}{D}\,(1+\hat Q).$$

Integrate this over velocity, first with weight $\tilde\nu$, then with weight 1:

$$\hat Q=J\,(1+\hat Q),\qquad F=A\,(1+\hat Q),\qquad J=\left\langle\frac{\tilde\nu}{D}\right\rangle=bA-\eta C_2\frac{B}{v_0^2}.$$

Eliminate $\hat Q$:

$$F=\frac{A}{1-J}=\frac{A}{1-bA+\eta C_2B/v_0^2}. \tag{4}$$

*Existence.* Integration of (1) in time gives $Q=j+j*Q$ and $\Phi=\phi+\phi*Q$. The star is the convolution over $[0,t]$, and

$$\phi(t)=\left\langle e^{-(D+i\omega)t}\right\rangle,\qquad j(t)=\left\langle\tilde\nu\,e^{-(D+i\omega)t}\right\rangle .$$

The exponential is at most $e^{-t\operatorname{Re}C_0'}$ in modulus, and $\langle|\tilde\nu|\rangle\le|b|+\tfrac32\eta|C_2|$. Therefore $\int_0^\infty|j|\,dt\le q<1$. The series $Q=j+j*j+\cdots$ converges, and $Q$ and $\Phi$ are integrable. Also $|J|\le q$, so the denominator of (4) has no zero at real $\omega$.

*Area.* Extend $\Phi$ by $\Phi(-t)=\Phi(t)^*$. Then $I=\frac1{2\pi}\int_{-\infty}^\infty e^{i\omega t}\Phi\,dt$, and Fourier inversion gives

$$\int I\,d\omega=\Phi(0)=1 .$$

## Problem 2. From three velocity integrals to one

Put

$$X=\frac{a}{C_2'},\qquad y=\frac{K}{2C_2'},\qquad Y=y^2 .$$

Write $A$ and the auxiliary average $U=\langle u_z/D\rangle$ as single integrals.

**Solution.** Since $\operatorname{Re}D>0$, we have $1/D=\int_0^\infty e^{-Dt}dt$. At fixed $t$ the velocity average is Gaussian. Let $r=\sqrt{1+C_2't}$, for which $\operatorname{Re}r^2>0$. Each transverse component gives a factor $1/r$. The longitudinal component gives

$$\frac1{\sqrt\pi}\int_{-\infty}^\infty e^{-r^2u_z^2-iKtu_z}\,du_z=\frac1r\exp\left(-\frac{K^2t^2}{4r^2}\right).$$

Differentiation with respect to $Kt$ shows that an extra factor $u_z$ in the integrand multiplies the result by $-iKt/(2r^2)$. Hence

$$A=\int_0^\infty\frac{E}{r^3}\,dt,\qquad U=-i\int_0^\infty\frac{Kt}{2r^2}\,\frac{E}{r^3}\,dt,\qquad E=\exp\left(-at-\frac{K^2t^2}{4r^2}\right).$$

Change the variable to $r$, with $t=(r^2-1)/C_2'$, $dt=2r\,dr/C_2'$ and $Kt/2=y(r^2-1)$:

$$E=\exp\left[-X(r^2-1)-Y\frac{(r^2-1)^2}{r^2}\right].$$

Define $M_n=\int_1^\infty E\,r^{-n}\,dr$ along the path traced by $r(t)$. Then

$$A=\frac{2M_2}{C_2'},\qquad iKU=4y^2\,(M_2-M_4). \tag{5}$$

## Problem 3. Closed form of $A$

Put $\beta=\sqrt{X+Y}$, $Z_1=\beta-y$ and $Z_2=\beta+y$. Evaluate $M_0$ and $M_2$, and from them $A$. Check the branches of the roots.

**Solution.** Expand the exponent, using $X=\beta^2-y^2$:

$$\ln E=\beta^2+y^2-\beta^2r^2-\frac{y^2}{r^2}. \tag{6}$$

The square can be completed in two ways:

$$\ln E=Z_1^2-\xi_1^2=Z_2^2-\xi_2^2,\qquad \xi_1=\beta r-\frac yr,\qquad \xi_2=\beta r+\frac yr .$$

At $r=1$ the new variables start from $\xi_1=Z_1$ and $\xi_2=Z_2$.

*Branches.* From $\operatorname{Re}C_2'>0$ follows $\operatorname{Re}y>0$, so $y$ is the principal root $\sqrt Y$. Next, $X+Y=H/C_2'$ with $H=a+K^2/(4C_2')$. Both $H$ and $C_2'$ have positive real parts, so their roots have arguments between $-\pi/4$ and $\pi/4$. The quotient $\sqrt H/\sqrt{C_2'}$ therefore has a positive real part and equals $\beta$. For large $t$, $\xi_{1,2}\sim\beta r\sim\sqrt{Ht}$. Both paths thus end in the sector required by (2).

*Integration.* The differentials are $d\xi_1=(\beta+y/r^2)\,dr$ and $d\xi_2=(\beta-y/r^2)\,dr$. Write $W_{1,2}=w(iZ_{1,2})$ and apply (2) to $\int E\,d\xi_1$ and $\int E\,d\xi_2$:

$$\beta M_0+yM_2=\frac{\sqrt\pi}{2}W_1,\qquad \beta M_0-yM_2=\frac{\sqrt\pi}{2}W_2 .$$

The sum and the difference give

$$M_0=\frac{\sqrt\pi}{4\beta}\,(W_1+W_2),\qquad M_2=\frac{\sqrt\pi}{4y}\,(W_1-W_2). \tag{7}$$

Insert $M_2$ in (5) and use $2yC_2'=K$:

$$A=\frac{\sqrt\pi}{K}\,(W_1-W_2). \tag{8}$$

## Problem 4. Closed form of $B$

Show that $B$ follows from the same two values $W_1$ and $W_2$.

**Solution.** Average the identity $D/D=1$:

$$1=aA+iKU+C_2'\frac{B}{v_0^2}.$$

With (5) this reads

$$C_2'\frac{B}{v_0^2}=1-2XM_2-4y^2(M_2-M_4).$$

The unknown is $M_4$. From (6),

$$\frac{d}{dr}\left(\frac Er\right)=E\left(-\frac1{r^2}-2\beta^2+\frac{2y^2}{r^4}\right).$$

Along the path, $E/r$ goes from 1 to 0. Integration therefore gives

$$2y^2M_4=M_2+2\beta^2M_0-1 .$$

Substitute this and use $X+2y^2=\beta^2+y^2$:

$$C_2'\frac{B}{v_0^2}=-1+2\,(1-\beta^2-y^2)\,M_2+4\beta^2M_0 .$$

Now insert (7). The coefficient of $W_1$ is $\frac{\sqrt\pi}{2y}(1-\beta^2-y^2+2\beta y)$, and that of $W_2$ is $-\frac{\sqrt\pi}{2y}(1-\beta^2-y^2-2\beta y)$. The brackets are $1-Z_1^2$ and $1-Z_2^2$, so

$$B=\frac{v_0^2}{C_2'}\left\{-1+\frac{\sqrt\pi}{2y}\left[(1-Z_1^2)W_1-(1-Z_2^2)W_2\right]\right\}. \tag{9}$$

## Problem 5. The profile and its special cases

Assemble the result. Then find its form (a) for $\nu_{vc}=\eta=0$ and (b) for $C_2\to0$ at fixed $\arg C_2$.

**Solution.** Equations (4), (8) and (9) give the **Hartmann–Tran profile**:

$$\boxed{I(\omega)=\frac1\pi\operatorname{Re}\frac{A}{1-\left[\nu_{vc}-\eta\left(C_0-\tfrac32C_2\right)\right]A+\eta C_2B/v_0^2}} \tag{10}$$

with

$$A=\frac{\sqrt\pi\,c}{\omega_0v_0}\left[w(iZ_1)-w(iZ_2)\right],$$

$$B=\frac{v_0^2}{C_2'}\left\{-1+\frac{\sqrt\pi}{2\sqrt Y}\left[(1-Z_1^2)\,w(iZ_1)-(1-Z_2^2)\,w(iZ_2)\right]\right\},$$

$$Z_{1,2}=\sqrt{X+Y}\mp\sqrt Y,\qquad X=\frac{i(\omega_0-\omega)+C_0'}{C_2'},\qquad Y=\left(\frac{\omega_0v_0}{2cC_2'}\right)^2 .$$

It holds for an isolated line in a weak field, with Maxwellian velocities, instantaneous collisions, hard velocity changes and a quadratic $C(v)$, within the stated parameter range and under condition (3).

(a) Here $\tilde\nu=0$, so $J=0$ and $I=\operatorname{Re}A/\pi$. This is a Maxwell average of Doppler-shifted Lorentzians with speed-dependent width and shift: the speed-dependent Voigt profile.

(b) Introduce

$$z=i(\omega_0-\omega)+C_0,\qquad \bar\nu=\langle\tilde\nu\rangle=\nu_{vc}-\eta C_0,\qquad L=z+\bar\nu .$$

As $C_2\to0$, $a\to L$ and $X/Y=4aC_2'/K^2\to0$, so $\beta/y\to1$. Then

$$Z_1=\frac{X}{\beta+y}\to\frac LK .$$

Meanwhile $Z_2\to\infty$ in the right half plane, where $w(iZ_2)\sim1/(\sqrt\pi Z_2)\to0$. The term $\eta C_2B/v_0^2$ vanishes because $|B|/v_0^2\le3/(2\operatorname{Re}C_0')$. What remains is the hard-collision profile:

$$F=\frac{A_0}{1-\bar\nu A_0},\qquad A_0=\frac{\sqrt\pi}{K}\,w\!\left(\frac{iL}{K}\right).$$

In this limit $\nu_{vc}$ and $\eta$ enter through the single combination $\bar\nu$. For $\bar\nu=0$ it reduces to the Voigt profile:

$$I_V=\frac1\pi\operatorname{Re}F_V,\qquad F_V=\frac{\sqrt\pi}{K}\,w\!\left(\frac{\omega-\omega_0-\Delta_0+i\Gamma_0}{K}\right). \tag{11}$$

## Problem 6. Line centre and wings

Expand $1/F$ to second order in $K$ and $C_2$ at fixed $C_0$, $\nu_{vc}$ and $\eta$, and compare with the Voigt profile. Find the far wing for arbitrary $K$ and $C_2$.

**Solution.** Write $D=L+\epsilon$ with $\epsilon=iKu_z+C_2'(u^2-\tfrac32)$. The Maxwell moments give

$$\langle\epsilon\rangle=0,\qquad \langle\epsilon^2\rangle=-\tfrac12K^2+\tfrac32C_2'^2,\qquad \left\langle(u^2-\tfrac32)\,\epsilon\right\rangle=\tfrac32C_2' .$$

Use the identity

$$\frac1D=\frac1L-\frac{\epsilon}{L^2}+\frac{\epsilon^2}{L^3}-\frac{\epsilon^3}{L^3D}, \tag{12}$$

whose last term is bounded by means of $|D|\ge\operatorname{Re}C_0'$. With $\tilde\nu=\bar\nu-\eta C_2(u^2-\tfrac32)$, to second order,

$$A\simeq\frac1L+\frac{\langle\epsilon^2\rangle}{L^3},\qquad J\simeq\bar\nu A+\frac{3\eta C_2C_2'}{2L^2}.$$

Form $1/F=(1-J)/A$ and use $C_2'+\eta C_2=C_2$:

$$\frac1F\simeq z+\frac{\tfrac12K^2-\tfrac32(1-\eta)C_2^2}{z+\bar\nu}. \tag{13}$$

The Voigt case is $1/F_V\simeq z+K^2/(2z)$. The difference is

$$\frac1F-\frac1{F_V}\simeq-\frac{1}{z+\bar\nu}\left[\frac{K^2\bar\nu}{2z}+\tfrac32(1-\eta)C_2^2\right].$$

Take zero shifts, $\bar\nu>0$ and $\omega=\omega_0$, so that $z=\Gamma_0$. Both terms in the bracket are then positive. To this order, velocity changes (first term) and speed dependence (second term) each raise the centre of the line above the Voigt value, at unchanged area.

*Wings.* For large $|\omega-\omega_0|$, (12) gives $A=1/L+O(L^{-3})$ and $J=\bar\nu/L+O(L^{-2})$. Hence $F=1/z+O(z^{-3})$ and

$$I\sim\frac{\Gamma_0}{\pi(\omega-\omega_0)^2}. \tag{14}$$

The leading wing is independent of $K$, $C_2$, $\nu_{vc}$ and $\eta$, and so is shared by $I$ and $I_V$.

## Problem 7. A model CO₂ line near 1.6 µm

An absorber of mass 44 amu is at $T=$ 250 K. Its line has the assumed wavenumber $\sigma_0=$ 6240 cm⁻¹. The collision parameters at the pressure $p_s=$ 100 kPa are the assumed values below, so all results belong to this model line. The five rates are proportional to pressure, and $\eta$ is constant.

| Parameter | Assumed value |
|---|---|
| $\Gamma_0$ | 0.08 cm⁻¹ |
| $\Delta_0$ | −0.006 cm⁻¹ |
| $\Gamma_2$ | 0.008 cm⁻¹ |
| $\Delta_2$ | −0.001 cm⁻¹ |
| $\nu_{vc}$ | 0.03 cm⁻¹ |
| $\eta$ | 0.2 |

Evaluate (10) step by step at 10 kPa at the shifted centre $\sigma=\sigma_0+\Delta_0(p)$. Compare with the Voigt profile of the same $K$, $\Gamma_0$ and $\Delta_0$, there and at 30 and 100 kPa.

**Solution.** Divide every angular frequency and rate by $2\pi c$ to pass to wavenumbers. This leaves $X$, $Y$, $Z_{1,2}$ and $J$ unchanged and multiplies $A$, $B$ and $F$ by $2\pi c$. Equation (10) then gives a profile of unit area in $\sigma$, measured in cm.

The thermal speed is $v_0=$ 307 m/s, and $K=\sigma_0v_0/c=$ 0.00640 cm⁻¹. The parameters lie in the stated range. The ratio $q$ does not depend on pressure and equals 0.22, so (3) holds.

At 10 kPa and $\sigma=\sigma_0+\Delta_0(p)$:

| Quantity | Real part | Imaginary part |
|---|---|---|
| $X$ | 12.94 | 1.99 |
| $\sqrt Y$ | 4.921 | 0.615 |
| $Z_1$ | 1.179 | 0.0444 |
| $Z_2$ | 11.02 | 1.27 |
| $w(iZ_1)$ | 0.3830 | −0.00997 |
| $w(iZ_2)$ | 0.05032 | −0.00577 |
| $A$ (cm) | 92.16 | −1.16 |
| $B/v_0^2$ (cm) | 122.0 | −0.715 |
| $1-J$ | 0.8683 | −0.00894 |
| $F$ (cm) | 106.1 | −0.248 |

The same steps at each pressure, together with (11), give these values at the shifted centre:

| $p$ (kPa) | $\Gamma_0/K$ | $I$ (cm) | $I_V$ (cm) | $I/I_V-1$ (%) |
|---|---|---|---|---|
| 10 | 1.25 | 33.79 | 32.43 | 4.19 |
| 30 | 3.75 | 13.06 | 12.83 | 1.73 |
| 100 | 12.5 | 4.006 | 3.966 | 0.99 |

The centre lies above the Voigt value at all three pressures, and the excess is largest at the lowest of them. At 100 kPa the second-order forms of Problem 6 give an excess of 1.06 %.

## Problem 8. Error of a column retrieval

The line of Problem 7, with an assumed strength $S=$ 10⁻²³ cm per molecule, is observed along a vertical path through a model atmosphere. The atmosphere is hydrostatic and isothermal at 250 K, with surface pressure $p_s$. Its assumed mean molecular mass is $m_a=$ 29 amu, the assumed gravitational acceleration is $g=$ 9.8 m/s², and the assumed CO₂ mole fraction is $x=$ 400 ppm at all heights. It consists of five layers of equal mass, each taken as homogeneous at its middle pressure. The transmission is $e^{-\tau}$ (Beer–Lambert law, without scattering or emission).

The true optical depth follows (10). A retrieval matches the transmission at one wavenumber by adjusting $x$, but uses the Voigt profile with the same $S$, $K$, $\Gamma_0$ and $\Delta_0$. Find its error as a function of that wavenumber.

**Solution.** In hydrostatic balance a pressure interval $dp$ holds $dp/(m_ag)$ molecules per unit area. The CO₂ column is therefore

$$N=\frac{x\,p_s}{m_ag},$$

which is 8.48 × 10²¹ cm⁻². The integrated optical depth is $SN=$ 0.0848 cm⁻¹.

Layer $n$ holds the column $N/5$ at the pressure $p_n=(2n-1)\,p_s/10$. Hence

$$\tau(\sigma)=\frac{SN}{5}\sum_{n=1}^{5}I(\sigma;p_n),\qquad \tau_V(\sigma)=\frac{SN}{5}\sum_{n=1}^{5}I_V(\sigma;p_n).$$

The collision parameters of the model do not depend on $x$, so both optical depths are proportional to it. The retrieved value $x_V$ satisfies $(x_V/x)\,\tau_V=\tau$, that is

$$\frac{x_V-x}{x}=\frac{\tau(\sigma)}{\tau_V(\sigma)}-1 .$$

This relative error is independent of $S$ and $N$. Equations (10) and (11) give:

| $\sigma-\sigma_0$ (cm⁻¹) | $\tau$ | $\tau_V$ | Error (%) | $x_V-x$ (ppm) |
|---|---|---|---|---|
| −0.05 | 0.2310 | 0.2321 | -0.49 | -2.0 |
| 0 | 1.097 | 1.067 | 2.82 | 11.3 |
| 0.01 | 0.7374 | 0.7424 | -0.67 | -2.7 |
| 0.02 | 0.4719 | 0.4727 | -0.17 | -0.7 |
| 0.05 | 0.2028 | 0.2035 | -0.36 | -1.5 |
| 0.5 | 0.004196 | 0.004199 | -0.07 | -0.3 |

Both profiles have unit area (Problem 1), so $\int(\tau-\tau_V)\,d\sigma=0$. An overestimate at one wavenumber must therefore be accompanied by an underestimate at others. In this model the Voigt retrieval is too high by 11.3 ppm at $\sigma_0$, and too low by 1.5 ppm at a detuning of 0.05 cm⁻¹.

By (14), the two profiles have the same leading wing in every layer, so the error tends to zero far from the line. At a detuning of 0.5 cm⁻¹ its magnitude is below a tenth of that at $\sigma_0$, while the absorbed fraction $1-e^{-\tau}$ has fallen from 66.6 % to 0.419 %.